# What the difference between hydrogen release and passivation barriers means

**The argument under review.** Dangling bonds at a silicon/oxide interface are passivated by annealing in molecular hydrogen, with an activation energy near 1.5 eV. Heating in vacuum releases hydrogen from the passivated sites with an activation energy near 2.8 eV. The argument runs: "Passivation and release are the forward and backward directions of one reaction. Forward minus backward barrier is the reaction energy, so passivation gives out 1.3 eV per site. This energy also governs how the equilibrium number of unpassivated sites depends on temperature."

The rule about barriers is sound. What has to be examined is whether the two measured processes are the two directions of one step.

**What reacts in each process**

Let P be the dangling bond and PH its passivated form. Model the two processes by the elementary steps

$$
\text{(A)}\quad \mathrm{PH}\to \mathrm{P}+\mathrm{H},\qquad
\text{(B)}\quad \mathrm{P}+\mathrm{H_2}\to \mathrm{PH}+\mathrm{H}.
$$

Both produce a free hydrogen atom. If B were the reverse of A, it would consume one. The true reverse of A is capture of an atom, P + H → PH. The true reverse of B is abstraction, PH + H → P + H₂. Two forward barriers have been measured, and two reverse barriers are missing.

Call the barriers $E_d$ for release, $E_p$ for passivation, $E_c$ for capture and $E_a$ for abstraction. Each is the highest energy on the reaction path, end point included, measured from the initial state. A path that ends at its highest point therefore has zero reverse barrier, and no reverse barrier is negative. Let $D_b$ be the energy of A, and $D_{HH}$ the energy of H₂ → 2H in the same medium. Energies are per event, and positive means uphill.

For step A, forward minus reverse barrier gives

$$
D_b=E_d-E_c .
$$

Adding A and B cancels P and PH and leaves H₂ → 2H. The energy of B is therefore $D_{HH}-D_b$, and

$$
D_{HH}-D_b=E_p-E_a .
$$

The sum of these two equations is $D_{HH}=E_d+E_p-E_c-E_a$, or

$$
E_d+E_p=D_{HH}+E_c+E_a. \tag{1}
$$

Subtracting the second from the first gives $2D_b-D_{HH}=E_d-E_p-E_c+E_a$, or

$$
E_d-E_p=(2D_b-D_{HH})+E_c-E_a. \tag{2}
$$

The bracket in (2) is the energy of A minus B, which is the two-site reaction 2PH → 2P + H₂. The difference of measured barriers equals this energy if $E_c=E_a$. In general it misses by $|E_c-E_a|$. Since neither reverse barrier is negative, the miss is at most

$$
S=E_c+E_a=E_d+E_p-D_{HH}. \tag{3}
$$

So the subtraction can estimate a reaction energy when $S$ is small, but that reaction involves two sites and is neither of the measured steps.

**The numbers of the argument**

Take $E_p=1.5$ eV and $E_d=2.8$ eV, and choose $D_{HH}=4.2$ eV as a model value for the oxide. Equation (3) gives $S=2.8+1.5-4.2=0.1$ eV. The data do not say how this 0.1 eV is divided, so consider the two extremes.

- Case 1, $E_c=0$ and $E_a=0.1$ eV: $D_b=2.8$ eV, step B costs $1.5-0.1=1.4$ eV, and the two-site reaction costs $2(2.8)-4.2=1.4$ eV.
- Case 2, $E_c=0.1$ eV and $E_a=0$: $D_b=2.7$ eV, step B costs 1.5 eV, and the two-site reaction costs $2(2.7)-4.2=1.2$ eV.

The same measured barriers thus belong to different reaction energies. In both cases step B is uphill, whereas the argument has it giving out 1.3 eV. That 1.3 is close to 1.4 is a coincidence of size: $(E_d-E_p)-(E_p-E_a)=E_d-2E_p+E_a$, which is small here because $E_d$ happens to be nearly $2E_p$.

Passivation can go nearly to completion although B is uphill, because the atom that B sets free need not react back. It can leave, or it can be captured by a second dangling bond. With capture, the two events together, 2P + H₂ → 2PH, run downhill by 1.4 eV in case 1 and 1.2 eV in case 2.

The miss need not be small. As a second example, place P, H and H on a line and use the London potential

$$
V=\sum_i Q_i-\sqrt{\tfrac12\left[(J_1-J_2)^2+(J_2-J_3)^2+(J_3-J_1)^2\right]}.
$$

For each of the three pairs, $Q$ and $J$ are half the sum and half the difference of a singlet curve $D(x^2-2x)$ and a triplet curve $\tfrac12D(x^2+2x)$, with $x=e^{-\beta(r-r_0)}$. Choose $D=2.8$ eV, $\beta=1.5$ Å⁻¹, $r_0=1.5$ Å for both P–H pairs and $D=4.2$ eV, $\beta=1.9$ Å⁻¹, $r_0=0.74$ Å for H–H. The lowest pass between the two valleys, located on a grid of 0.03 Å spacing, gives $E_p=1.80$ eV and $E_a=0.40$ eV. Release has $E_d=2.80$ eV and $E_c=0$. The barriers differ by 1.0 eV, while the two-site reaction costs 1.4 eV. The missing 0.4 eV is $E_a$.

**The claim about equilibrium**

Let $r=[\mathrm P]/[\mathrm{PH}]$, $h=[\mathrm H]$ and $m=[\mathrm{H_2}]$, with rate coefficients $k_d,k_p,k_c,k_a$ named like the barriers. Assume mass action and temperature-independent prefactors. In a steady state, the processes that make P balance those that remove it:

$$
(k_d+k_ah)[\mathrm{PH}]=(k_pm+k_ch)[\mathrm P]
\quad\Rightarrow\quad
r=\frac{k_d+k_ah}{k_pm+k_ch}. \tag{4}
$$

At equilibrium each step balances separately:

$$
r_{eq}=\frac{k_d}{k_ch},\qquad r_{eq}=\frac{k_ah}{k_pm}.
$$

Equating the two expressions gives $h^2=Km$ with $K=k_dk_p/(k_ck_a)$. Multiplying them removes $h$:

$$
r_{eq}^2=\frac{k_dk_a}{k_ck_pm}. \tag{5}
$$

Define the energy slope of $r$ as $-d\ln r/d(1/kT)$. At fixed $m$, the slope of $r_{eq}$ is half the sum of the barriers in (5), taken with their signs:

$$
\tfrac12(E_d-E_c+E_a-E_p)=\tfrac12\left[D_b-(D_{HH}-D_b)\right]=D_b-\tfrac12D_{HH}. \tag{6}
$$

This is the energy of PH → P + ½H₂. It is 0.7 eV in case 1 and 0.6 eV in case 2, and $r_{eq}$ varies as $m^{-1/2}$. From 600 to 800 K at fixed $m$, $r_{eq}$ grows by a factor of 30 or 18. A slope of 1.3 eV would give 537.

The difference $E_d-E_p$ does have a place in (4). If atomic hydrogen is removed so well that $k_ah\ll k_d$ and $k_ch\ll k_pm$, while H₂ is kept supplied, then

$$
r_{open}=\frac{k_d}{k_pm}. \tag{7}
$$

Its slope is $E_d-E_p=1.3$ eV, and it varies as $m^{-1}$. This is a driven steady state. Each site alternates between A and B, and every round turns one H₂ into two H atoms that leave. Detailed balance does not hold there, so the slope need not be a reaction energy. Comparing (7) with (5) gives

$$
r_{open}=r_{eq}^2\,\frac{k_c}{k_a}. \tag{8}
$$

**Rates at 700 K**

Here $kT=0.0603$ eV. Take round prefactors of $10^{13}$ s⁻¹ for release, $10^{-7}$ cm³/s for passivation and $10^{-9}$ cm³/s for capture and for abstraction, with $m=10^{18}$ cm⁻³. Then

$$
k_d=10^{13}e^{-2.8/0.0603}\approx7\times10^{-8}\ \mathrm{s^{-1}},\qquad
k_pm=10^{11}e^{-1.5/0.0603}\approx1.6\ \mathrm{s^{-1}},
$$

and $r_{open}\approx4\times10^{-8}$.

In case 1, equilibrium has $h\approx8\times10^5$ cm⁻³ and $r_{eq}\approx9\times10^{-5}$. Removing the atoms lowers the defect ratio about two thousandfold, because it stops abstraction, which at equilibrium makes P far faster than thermal release does. The stricter condition for (7) is $h\ll k_d/k_a\approx4\times10^2$ cm⁻³, some two thousand times below the equilibrium value. An anneal in flowing gas cannot be assumed to meet it.

**Closing the cycle with the gas-phase energy**

Equation (1) also tests the data. A full configuration-interaction calculation of H₂ in the cc-pVTZ basis, with the lowest vibrational level found numerically on the resulting curve, gives a dissociation energy of 4.43 eV. It contains the error of the finite basis and leaves out the whole effect of the oxide. Put into (3), it gives $S=4.30-4.43=-0.13$ eV, which is not allowed. Hence 1.5 and 2.8 eV cannot both be elementary barriers in a medium where H₂ → 2H costs 4.43 eV. Either the oxide changes that cost, or the rough values are off, or they are not single barriers.

The last possibility is large enough to matter. For a Gaussian spread of barriers with mean $E$ and standard deviation $\sigma$, the average initial rate is proportional to $\exp[-E/kT+\sigma^2/2(kT)^2]$, and its slope is $E-\sigma^2/kT$. Assumed spreads of 0.05 eV for passivation and 0.10 eV for release lower the slopes by 0.04 and 0.17 eV. If the quoted values were such slopes, the mean barriers would add up to 4.51 eV, and the mean of $S$ would be $+0.08$ eV. This repairs only the mean. Equation (3) holds at each site, and with independent spreads and the same $D_{HH}$ everywhere, $S$ would have a standard deviation of 0.11 eV and be negative at about a quarter of the sites. The two barriers of a site would have to be correlated, and their distribution cut off where $S$ reaches zero.

Isotopes need the same care. The same calculation gives 4.51 eV for D₂. By (1), the sum $E_d+E_p$ in an all-deuterium cycle should therefore rise by 0.08 eV plus any change in the reverse barriers, which contain zero-point energy too. Release of H combined with passivation by D₂ adds up to PH + D₂ → PD + H + D, so a mixed pair of barriers does not close on the dissociation of either molecule.

**Relation to real interfaces**

The barriers are roughly those measured for the dangling bond at (111)Si/SiO₂, and 700 K is roughly the temperature of a forming-gas anneal. Real sites have a spread of barriers. If 1.5 and 2.8 eV are taken as the mean barriers, the spreads above lower the difference of initial-rate slopes from 1.3 to about 1.2 eV. Tunnelling matters less: for an assumed barrier frequency of 1000i cm⁻¹, the lowest-order correction multiplies a rate by 1.2 and lowers its slope by 0.02 eV.

The weakest part of the example is hydrogen transport. Atoms diffusing with an assumed $D=10^{-6}$ cm²/s to a target of radius $a=0.3$ nm arrive with a coefficient of at most $4\pi Da\approx4\times10^{-13}$ cm³/s, some 2700 times below the case 1 capture coefficient. Slow transport hinders a step and its reverse by the same factor, so it does not shift the equilibrium. It does change the rates, the ratio $r_{open}$, the slope of that ratio and the limit on $h$ for (7), so those numbers are illustrative. If most freed atoms react back before they escape, the measured slopes need not be the barriers of A and B. Relations (1) to (3) contain no prefactor and hold for the barriers of the elementary steps.

**What the argument needs**

The claim of 1.3 eV per site should be withdrawn. Within this model, $D_b$ can be obtained from the capture barrier, which is the reverse of release, as $E_d-E_c$; from the abstraction barrier and $D_{HH}$, as $D_{HH}-E_p+E_a$; or from the slope of $r$ at fixed dissolved H₂ with atomic hydrogen shown to be in equilibrium. In the last case (6) gives $D_b$ as that slope plus $D_{HH}/2$, with $D_{HH}$ taken for the oxide. The observed order in H₂ helps to tell the regimes apart: within this model it is $-1/2$ at equilibrium and $-1$ when atomic hydrogen is removed. An order of $-1$ does not by itself establish (7), however. By (4) it also appears when abstraction still makes most of the defects, provided that $k_ch\ll k_pm$ and $h$ does not depend on $m$.
